# Zone-centre hafnium–oxygen orbital mixing in cubic hafnia from site permutations: verification in Python

```python
# RESULT UNDER TEST: in cubic fluorite HfO2 at k = 0 (no spin-orbit coupling)
# the Hf e orbitals (3z2-r2, x2-y2) have zero coupling to O 2s and O 2p, while
# yz, zx, xy couple to (p1 - p2)/sqrt(2) of p_x, p_y, p_z with one constant
#   W = sqrt(32/27) * (sqrt(3) V_sigma - 2 V_pi).
# Hf sits at the origin, O1 and O2 at +-(a/4)(1,1,1), a = cube edge.
# A d orbital is r^T Q r times a radial function, Q symmetric and traceless.
# V_sigma, V_pi: d at the origin, p on the +z axis, p lobes along +z or +x.
# Orbital order: d(z2, x2-y2, yz, zx, xy), s1, s2, p1(x,y,z), p2(x,y,z).
import itertools
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh

hartree_eV = const.value("Hartree energy in eV")
bohr_nm = const.value("Bohr radius") * 1e9
root3 = np.sqrt(3.0)
rng = np.random.default_rng(7)

Q = np.zeros((5, 3, 3))
Q[0] = np.diag([-0.5, -0.5, 1.0])
Q[1] = root3 / 2 * np.diag([1.0, -1.0, 0.0])
for n, (i, j) in enumerate(((1, 2), (2, 0), (0, 1))):
    Q[2 + n, i, j] = Q[2 + n, j, i] = root3 / 2


def show(label, value, unit="", fmt=".4f"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


# ---------- site permutations and symmetry averaging ----------
o_sites = np.array([[1, 1, 1], [-1, -1, -1]]) / 4.0


def site_permutation(rot):
    perm = np.zeros((2, 2))
    for old in range(2):
        for new in range(2):
            twice = 2 * (rot @ o_sites[old] - o_sites[new])
            whole = np.rint(twice)
            if np.allclose(twice, whole) and int(whole.sum()) % 2 == 0:
                perm[new, old] = 1
    assert np.all(perm.sum(axis=0) == 1)
    return perm


def representation(rot):
    perm = site_permutation(rot)
    rep = np.zeros((13, 13))
    rotated = np.array([rot @ q @ rot.T for q in Q])
    rep[:5, :5] = np.einsum("iab,jab->ij", Q, rotated) / 1.5
    rep[5:7, 5:7] = perm
    rep[7:, 7:] = np.kron(perm, rot)
    return rep


full_group, proof_group = [], []
for order in itertools.permutations(range(3)):
    for signs in itertools.product((1, -1), repeat=3):
        rot = np.diag(signs) @ np.eye(3)[list(order)]
        full_group.append(rot)
        if order in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
            proof_group.append(rot)

trial = rng.normal(size=(13, 13))
trial = trial + trial.T
for group in (full_group, proof_group):
    mean = sum(representation(g) @ trial @ representation(g).T
               for g in group) / len(group)
    assert np.max(np.abs(mean[:2, 2:])) < 1e-12
    assert np.max(np.abs(mean[2:5, 5:7])) < 1e-12
    block1, block2 = mean[2:5, 7:10], mean[2:5, 10:13]
    assert abs(block1[0, 0]) > 1e-3
    assert np.allclose(block1, block1[0, 0] * np.eye(3), atol=1e-12)
    assert np.allclose(block1, -block2, atol=1e-12)

kept = sum(site_permutation(g)[0, 0] for g in full_group)
reps = [representation(g) for g in full_group]
chi = {name: np.array([np.trace(r[sl, sl]) for r in reps])
       for name, sl in (("e", slice(0, 2)), ("t2g", slice(2, 5)),
                        ("d", slice(0, 5)), ("O 2s", slice(5, 7)),
                        ("O 2p", slice(7, 13)))}
chi["O 3d"] = chi["O 2s"] * chi["d"]
show("Operations in the cubic group", len(full_group), "", "d")
show("Operations that keep O1 in place", kept, "", ".0f")
for left, right, expected in (("e", "O 2s", 0), ("e", "O 2p", 0),
                              ("t2g", "O 2s", 0), ("t2g", "O 2p", 1),
                              ("e", "O 3d", 1)):
    count = np.mean(chi[left] * chi[right])
    assert abs(count - expected) < 1e-12
    show(f"Free coupling constants, {left} with {right}", abs(count), "", ".0f")

# ---------- two-centre rule tested by quadrature ----------
a_nm = 0.51
a_bohr = a_nm / bohr_nm
bond_bohr = a_bohr * root3 / 4
alpha_d, alpha_o = 0.25, 0.35          # Gaussian exponents, bohr^-2
norm_d = (2048 * alpha_d**7 / np.pi**3) ** 0.25 / root3
norm_p = (128 * alpha_o**5 / np.pi**3) ** 0.25
norm_s = (2 * alpha_o / np.pi) ** 0.75
step = 0.5
axis = np.arange(-10, 10.01, step)
points = np.stack(np.meshgrid(axis, axis, axis, indexing="ij"), -1).reshape(-1, 3)


def overlap_table(centre):
    d_val = norm_d * np.einsum("gi,nij,gj->ng", points, Q, points, optimize=True)
    d_val = d_val * np.exp(-alpha_d * np.sum(points**2, axis=1))
    rel = points - centre
    p_val = norm_p * rel.T * np.exp(-alpha_o * np.sum(rel**2, axis=1))
    return d_val @ p_val.T * step**3


def two_centre(u, v_sigma, v_pi):
    b = 2 * v_pi / root3
    a_coef = v_sigma - b
    uqu = np.einsum("i,nij,j->n", u, Q, u)
    return a_coef * np.outer(uqu, u) + b * (Q @ u)


along_z = overlap_table(np.array([0, 0, bond_bohr]))
s_sigma, s_pi = along_z[0, 2], along_z[3, 0]
assert s_sigma * s_pi < 0
for direction in (np.ones(3), np.array([0.3, -0.8, 0.5])):
    unit = direction / np.linalg.norm(direction)
    assert np.allclose(overlap_table(bond_bohr * unit),
                       two_centre(unit, s_sigma, s_pi), atol=1e-8)
show("Gaussian test overlap, sigma", s_sigma)
show("Gaussian test overlap, pi", s_pi)

# ---------- plane-wave crystal: all neighbours, no tight-binding ----------
miller = np.array([m for m in itertools.product(range(-9, 10), repeat=3)
                   if len({x % 2 for x in m}) == 1 and sum(x * x for x in m) <= 81])
G = 2 * np.pi / a_bohr * miller
G2 = np.sum(G**2, axis=1)
volume = a_bohr**3 / 4


def bloch_sums(shift):
    cols = [-norm_d * (np.pi / alpha_d)**1.5 * np.einsum("gi,ij,gj->g", G, q, G)
            / (4 * alpha_d**2) * np.exp(-G2 / (4 * alpha_d)) for q in Q]
    envelope = (np.pi / alpha_o)**1.5 * np.exp(-G2 / (4 * alpha_o))
    phases = [np.exp(-1j * G @ (a_bohr * site + shift)) for site in o_sites]
    cols += [norm_s * envelope * ph for ph in phases]
    cols += [-1j * norm_p * G[:, c] / (2 * alpha_o) * envelope * ph
             for ph in phases for c in range(3)]
    return np.array(cols).T / np.sqrt(volume)


dq = G[:, None, :] - G[None, :, :]
dq2 = np.sum(dq**2, axis=2)


def well(depth, width):                # -depth * exp(-r^2/width^2)
    return -depth * (np.pi * width**2)**1.5 / volume * np.exp(-dq2 * width**2 / 4)


structure = 2 * np.cos(dq @ (a_bohr * o_sites[0]))
H_pw = np.diag(G2 / 2) + well(3.0, 1.5) + well(3.0, 1.2) * structure
basis = bloch_sums(np.zeros(3))
S_bloch = basis.conj().T @ basis
H_bloch = basis.conj().T @ H_pw @ basis
for matrix in (S_bloch, H_bloch):
    assert np.max(np.abs(matrix[:2, 5:])) < 1e-10
    assert np.max(np.abs(matrix[2:5, 7:10] + matrix[2:5, 10:13])) < 1e-10
s_crystal = ((S_bloch[2, 7] - S_bloch[2, 10]) / np.sqrt(2)).real
h_crystal = ((H_bloch[2, 7] - H_bloch[2, 10]) / np.sqrt(2)).real
s_near = np.sqrt(32 / 27) * (root3 * s_sigma - 2 * s_pi)
assert abs(s_crystal) > 0.01 and abs(s_near / s_crystal - 1) < 0.05
moved = bloch_sums(np.array([0, 0, 0.1]))
control = np.max(np.abs((moved.conj().T @ moved)[:2, 7:]))
assert control > 1e-4
_, states = eigh(H_pw, subset_by_index=[0, 39])
amp = np.abs(basis.conj().T @ states)
e_amp, t_amp, o_amp = amp[:2].max(0), amp[2:5].max(0), amp[5:].max(0)
assert e_amp.max() > 0.1
assert np.max(e_amp * o_amp) < 1e-8 and np.max(t_amp * o_amp) > 0.01
show("Plane waves in the crystal test", len(G), "", "d")
show("Crystal test, largest e-O Hamiltonian element below 1e-10 hartree",
     np.max(np.abs(H_bloch[:2, 5:])) < 1e-10, "(1 = yes)", "d")
show("Crystal test, t2g-2p Hamiltonian element", h_crystal * hartree_eV, "eV", ".2f")
show("Crystal test, t2g-2p overlap, all neighbours", s_crystal)
show("Crystal test, t2g-2p overlap, eight bonds", s_near)
show("Control, e-2p overlap after 0.1 bohr O shift", control, "", ".5f")
show("Eigenstates, t2g times O amplitude (nonzero; size depends on basis chosen in triplets)", np.max(t_amp * o_amp), "", ".3f")

# ---------- tight-binding example (energies in eV, lengths in nm) ----------
eps_d, eps_p, eps_s = 6.0, 0.0, -17.0
v_sigma, v_pi, v_sd = 1.8, -0.8, -2.0
bond = a_nm * root3 / 4
corners = np.array(list(itertools.product((1, -1), repeat=3)))
onsite = np.diag([eps_d] * 5 + [eps_s] * 2 + [eps_p] * 6)


def hamiltonian(k):
    h = np.zeros((13, 13), complex)
    for c in corners:
        u, sub = c / root3, 0 if np.prod(c) > 0 else 1
        phase = np.exp(1j * (k @ c) * a_nm / 4)
        h[:5, 5 + sub] += v_sd * np.einsum("i,nij,j->n", u, Q, u) * phase
        h[:5, 7 + 3 * sub:10 + 3 * sub] += two_centre(u, v_sigma, v_pi) * phase
    return h + h.conj().T + onsite


H0 = hamiltonian(np.zeros(3))
W = np.sqrt(32 / 27) * (root3 * v_sigma - 2 * v_pi)
gap_dp = eps_d - eps_p
half = np.sqrt(gap_dp**2 / 4 + W**2)
e_low, e_high = (eps_d + eps_p) / 2 - half, (eps_d + eps_p) / 2 + half
levels, vectors = np.linalg.eigh(H0)
assert np.allclose(levels, [eps_s] * 2 + [e_low] * 3 + [eps_p] * 3
                   + [eps_d] * 2 + [e_high] * 3, atol=1e-10)
o_weight = np.sum(np.abs(vectors[5:])**2, axis=0)
t_weight = 0.5 * (1 - gap_dp / (2 * half))
assert np.allclose(o_weight[-3:], t_weight) and np.max(o_weight[8:10]) < 1e-12
u111 = np.ones(3) / root3
single = two_centre(u111, v_sigma, v_pi)
show("Cube edge a", a_nm, "nm", ".3f")
show("Hf-O bond length", bond, "nm")
show("d level minus 2p level", gap_dp, "eV", ".2f")
show("O 2s level below 2p", eps_p - eps_s, "eV", ".1f")
show("V_sigma", v_sigma, "eV", ".2f")
show("V_pi", v_pi, "eV", ".2f")
show("V_sd (O 2s to Hf d)", v_sd, "eV", ".2f")
show("One bond, 3z2-r2 with p_z (cancels in the sum)", single[0, 2], "eV", ".3f")
show("One bond, yz with p_x (adds up)", single[2, 0], "eV", ".3f")
show("One bond, yz with O 2s (cancels in the sum)",
     v_sd * (u111 @ Q[2] @ u111), "eV", ".3f")
show("Coupling W", W, "eV", ".3f")
show("Sigma part of W", np.sqrt(32 / 27) * root3 * v_sigma, "eV", ".3f")
show("Pi part of W", -np.sqrt(32 / 27) * 2 * v_pi, "eV", ".3f")
show("Bonding t2g level", e_low, "eV", ".3f")
show("e level", levels[8], "eV", ".3f")
show("Antibonding t2g level", e_high, "eV", ".3f")
show("Splitting t2g minus e", e_high - levels[8], "eV", ".3f")
show("O 2p weight of antibonding t2g", 100 * t_weight, "%", ".1f")

# ---------- neglected: O-O and Hf-Hf hopping ----------
pp_sigma, pp_pi, dd_sigma = 0.5, -0.1, -0.4
extra = np.zeros((13, 13))
for u in np.vstack([np.eye(3), -np.eye(3)]):
    extra[7:10, 10:13] += pp_pi * np.eye(3) + (pp_sigma - pp_pi) * np.outer(u, u)
extra[10:13, 7:10] = extra[7:10, 10:13].T
for c in itertools.product((-1, 0, 1), repeat=3):
    if sum(x * x for x in c) == 2:
        u = np.array(c) / np.sqrt(2)
        uqu = np.einsum("i,nij,j->n", u, Q, u)
        extra[:5, :5] += dd_sigma * np.outer(uqu, uqu)
lev2, vec2 = np.linalg.eigh(H0 + extra)
e_cols = np.argsort(-np.sum(np.abs(vec2[:2])**2, axis=0))[:2]
assert np.max(np.sum(np.abs(vec2[5:, e_cols])**2, axis=0)) < 1e-12
show("Hopping used: pp sigma", pp_sigma, "eV", ".2f")
show("Hopping used: pp pi", pp_pi, "eV", ".2f")
show("Hopping used: dd sigma", dd_sigma, "eV", ".2f")
show("With this hopping, e level", lev2[e_cols[0]], "eV", ".3f")
show("With this hopping, antibonding t2g level", lev2[-1], "eV", ".3f")

# ---------- neglected: spin-orbit coupling of Hf 5d ----------
xi = 0.2
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
levi = np.zeros((3, 3, 3))
for i, j, k in ((0, 1, 2), (1, 2, 0), (2, 0, 1)):
    levi[i, j, k], levi[i, k, j] = 1, -1
L = np.array([[[-1j * np.trace(qi @ (g @ qj - qj @ g)) / 1.5 for qj in Q]
               for qi in Q] for g in levi])
LS = sum(np.kron(L[c], pauli[c] / 2) for c in range(3))
assert np.allclose(np.linalg.eigvalsh(LS), [-1.5] * 4 + [1.0] * 6)
H_so = np.kron(H0, np.eye(2))
H_so[:10, :10] += xi * LS
_, vec_so = np.linalg.eigh(H_so)
so_weight = np.mean(np.sum(np.abs(vec_so[10:, 16:20])**2, axis=0))
assert abs(so_weight / (1.5 * xi**2 / W**2) - 1) < 0.15
show("Spin-orbit constant used", xi, "eV", ".2f")
show("O weight of e states from spin-orbit coupling", 100 * so_weight, "%", ".3f")

# ---------- neglected: k away from the zone centre, along x ----------
q_axial = np.diag([1.0, -0.5, -0.5])
q_flat = root3 / 2 * np.diag([0.0, 1.0, -1.0])
axial = np.einsum("ij,nij->n", q_axial, Q) / 1.5
flat = np.einsum("ij,nij->n", q_flat, Q) / 1.5
for fraction in (0.1, 1.0):
    kx = fraction * 2 * np.pi / a_nm
    Hk = hamiltonian(np.array([kx, 0, 0]))
    coupling = np.linalg.norm(axial @ Hk[:5, 5:])
    formula = 8 * np.sqrt(2) / 3 * abs(v_pi) * np.sin(kx * a_nm / 4)
    assert abs(coupling - formula) < 1e-10
    assert np.linalg.norm(flat @ Hk[:5, 5:]) < 1e-10
    _, vk = np.linalg.eigh(Hk)
    col = np.argmax(np.abs(axial @ vk[:5]))
    show(f"At {fraction:.1f} of Gamma-X, 3x2-r2 to O coupling", coupling, "eV", ".3f")
    show(f"At {fraction:.1f} of Gamma-X, its O weight",
         100 * np.sum(np.abs(vk[5:, col])**2), "%", ".2f")

# ---------- neglected: displaced oxygens in the 12-atom cube ----------
# The e-state weights below keep only the two uniform e functions of Hf.
# With all 20 d functions of the cube, the O weight near the d level from the
# random O motion is only about 0.36 %, the tetragonal-type result is unchanged,
# and the polar shift spreads 3z2-r2 over several levels.
hf_cells = np.array([[0, 0, 0], [0, 2, 2], [2, 0, 2], [2, 2, 0]])
o_cells = list(itertools.product((1, 3), repeat=3))     # units of a/4
bonds = [(o_cells.index(tuple(int(x) for x in (hf + c) % 4)), c)
         for hf in hf_cells for c in corners]


def uniform_d_coupling(disp):          # bond-length power 3.5 is assumed
    m = np.zeros((5, 8, 4))
    for o, c in bonds:
        vec = a_nm / 4 * c + disp[o]
        dist = np.linalg.norm(vec)
        u, scale = vec / dist, (bond / dist)**3.5 / 2
        m[:, o, 0] += scale * v_sd * np.einsum("i,nij,j->n", u, Q, u)
        m[:, o, 1:] += scale * two_centre(u, v_sigma, v_pi)
    return m.reshape(5, 32)


def e_oxygen_weight(disp):
    h = np.diag([eps_d] * 2 + [eps_s, eps_p, eps_p, eps_p] * 8)
    h[:2, 2:] = uniform_d_coupling(disp)[:2]
    h[2:, :2] = h[:2, 2:].T
    _, v = np.linalg.eigh(h)
    return np.mean(np.sum(v[2:, -2:]**2, axis=0))


still = uniform_d_coupling(np.zeros((8, 3)))
assert np.max(np.abs(still[:2])) < 1e-12
assert np.allclose(np.linalg.norm(still[2:], axis=1), W)
pattern_t = np.array([[0, 0, 1 if o[0] == o[1] else -1] for o in o_cells], float)
pattern_p = np.array([[0, 0, 1 if o[0] == 1 else 0] for o in o_cells], float)
small = [np.linalg.norm(uniform_d_coupling(x * pattern_t)[:2]) for x in (5e-4, 1e-3)]
assert small[0] > 1e-4 and abs(small[1] / small[0] - 2) < 0.02
temperature, phonon_eV = 300.0, 0.040
phonon_J = phonon_eV * const.e
mass_o = 15.999 * const.atomic_mass
rms = 1e9 * np.sqrt(const.hbar**2 / (2 * mass_o * phonon_J)
                    / np.tanh(phonon_J / (2 * const.k * temperature)))
thermal = np.mean([e_oxygen_weight(rms * rng.normal(size=(8, 3))) for _ in range(200)])
shift_t, shift_p = 0.025, 0.05
show("Phonon energy used for O motion", 1000 * phonon_eV, "meV", ".0f")
show("O rms motion per axis at 300 K", rms, "nm")
show("e-state O weight from this motion, uniform e functions only", 100 * thermal, "%", ".2f")
show("Tetragonal-type O shift", shift_t, "nm", ".3f")
show("e-state O weight, tetragonal-type shift",
     100 * e_oxygen_weight(shift_t * pattern_t), "%", ".2f")
show("Polar stand-in, shift of half the O atoms", shift_p, "nm", ".3f")
show("e-state O weight, polar stand-in, uniform e functions only",
     100 * e_oxygen_weight(shift_p * pattern_p), "%", ".2f")
print("no test failed")
```

Output:

```
Operations in the cubic group: 48
Operations that keep O1 in place: 24
Free coupling constants, e with O 2s: 0
Free coupling constants, e with O 2p: 0
Free coupling constants, t2g with O 2s: 0
Free coupling constants, t2g with O 2p: 1
Free coupling constants, e with O 3d: 1
Gaussian test overlap, sigma: -0.3296
Gaussian test overlap, pi: 0.1854
Plane waves in the crystal test: 749
Crystal test, largest e-O Hamiltonian element below 1e-10 hartree: 1 (1 = yes)
Crystal test, t2g-2p Hamiltonian element: -2.39 eV
Crystal test, t2g-2p overlap, all neighbours: -1.0147
Crystal test, t2g-2p overlap, eight bonds: -1.0252
Control, e-2p overlap after 0.1 bohr O shift: 0.04748
Eigenstates, t2g times O amplitude (nonzero; size depends on basis chosen in triplets): 0.695
Cube edge a: 0.510 nm
Hf-O bond length: 0.2208 nm
d level minus 2p level: 6.00 eV
O 2s level below 2p: 17.0 eV
V_sigma: 1.80 eV
V_pi: -0.80 eV
V_sd (O 2s to Hf d): -2.00 eV
One bond, 3z2-r2 with p_z (cancels in the sum): -0.533 eV
One bond, yz with p_x (adds up): 0.908 eV
One bond, yz with O 2s (cancels in the sum): -1.155 eV
Coupling W: 5.136 eV
Sigma part of W: 3.394 eV
Pi part of W: 1.742 eV
Bonding t2g level: -2.948 eV
e level: 6.000 eV
Antibonding t2g level: 8.948 eV
Splitting t2g minus e: 2.948 eV
O 2p weight of antibonding t2g: 24.8 %
Hopping used: pp sigma: 0.50 eV
Hopping used: pp pi: -0.10 eV
Hopping used: dd sigma: -0.40 eV
With this hopping, e level: 5.400 eV
With this hopping, antibonding t2g level: 7.902 eV
Spin-orbit constant used: 0.20 eV
O weight of e states from spin-orbit coupling: 0.235 %
At 0.1 of Gamma-X, 3x2-r2 to O coupling: 0.472 eV
At 0.1 of Gamma-X, its O weight: 0.61 %
At 1.0 of Gamma-X, 3x2-r2 to O coupling: 3.017 eV
At 1.0 of Gamma-X, its O weight: 14.74 %
Phonon energy used for O motion: 40 meV
O rms motion per axis at 300 K: 0.0071 nm
e-state O weight from this motion, uniform e functions only: 0.69 %
Tetragonal-type O shift: 0.025 nm
e-state O weight, tetragonal-type shift: 2.36 %
Polar stand-in, shift of half the O atoms: 0.050 nm
e-state O weight, polar stand-in, uniform e functions only: 3.38 %
no test failed
```
